# Hubbard's exchange correction to screening in a two-dimensional channel

Electrons in a thin semiconductor channel screen a charged impurity. The random-phase approximation lets each electron respond to the average charge of all the others, and so ignores the exchange hole that surrounds an electron among carriers of its own spin and valley. This problem finds a simple correction for that hole, measures its quality, and follows it to the mobility.

The channel is an ideally thin electron gas of unit area at zero temperature, in a neutralising background. It has an isotropic parabolic band and \(g\) equally filled spin and valley species. The algebra uses effective atomic units, \(\hbar=m=e^2/\kappa=1\), where \(m\) is the band mass and \(\kappa\) the permittivity. The length unit is the effective Bohr radius \(a^*\), the electron energy is \(\varepsilon_k=k^2/2\), and the Coulomb interaction is \(v(q)=2\pi/q\). Exchange acts within one species; correlation beyond mean field is left out.

## (a) The linear response with exchange

**A weak static potential energy \(V\) of wave vector \(\mathbf q\) acts on the gas. Find the Hartree-Fock equation for the induced amplitudes, and arrange it so that the self-energy and the exchange part of the induced field stand together.**

**Solution.** For one species let \(f_{\mathbf k}=\langle c^\dagger_{\mathbf k}c_{\mathbf k+\mathbf q}\rangle\), which is the element \((\mathbf k+\mathbf q,\mathbf k)\) of the density matrix \(\rho\). The induced density is \(\delta n=g\sum_{\mathbf k}f_{\mathbf k}\). A static mean-field state obeys \([h,\rho]=0\), with \(h\) the Hartree-Fock one-electron Hamiltonian. To first order in \(V\), with \(n_{\mathbf k}\) the unperturbed occupation,

\[
(\tilde\varepsilon_{\mathbf k+\mathbf q}-\tilde\varepsilon_{\mathbf k})f_{\mathbf k}+(n_{\mathbf k}-n_{\mathbf k+\mathbf q})\,h^{(1)}_{\mathbf k}=0 .
\]

The energies contain the exchange self-energy, and the perturbing field contains its induced counterpart:

\[
\tilde\varepsilon_{\mathbf k}=\varepsilon_k-\sum_{\mathbf k'}v(\mathbf k-\mathbf k')n_{\mathbf k'},\qquad
h^{(1)}_{\mathbf k}=V_H-\sum_{\mathbf k'}v(\mathbf k-\mathbf k')f_{\mathbf k'},
\]

where \(V_H=V+v(q)\delta n\). An amplitude vanishes unless exactly one of \(\mathbf k,\mathbf k+\mathbf q\) is occupied. Label it by the occupied state \(\mathbf p\):

- \(A_{\mathbf p}=f_{\mathbf p}\), with \(\mathbf p\) occupied and \(\mathbf p+\mathbf q\) empty (set \(S_+\));
- \(B_{\mathbf p}=f_{\mathbf p-\mathbf q}\), with \(\mathbf p\) occupied and \(\mathbf p-\mathbf q\) empty (set \(S_-\)).

Inversion maps one set onto the other, so \(B_{\mathbf p}=A_{-\mathbf p}\).

In \(\tilde\varepsilon_{\mathbf p+\mathbf q}\), shift the summed momentum by \(\mathbf q\). The self-energies then enter as

\[
\tilde\varepsilon_{\mathbf p}-\tilde\varepsilon_{\mathbf p+\mathbf q}
=\varepsilon_p-\varepsilon_{\mathbf p+\mathbf q}-\sum_{\mathbf k'}v(\mathbf p-\mathbf k')(n_{\mathbf k'}-n_{\mathbf k'+\mathbf q}).
\]

The last bracket is \(+1\) for \(\mathbf k'=\mathbf p'\) in \(S_+\), and \(-1\) for \(\mathbf k'=\mathbf p'-\mathbf q\) with \(\mathbf p'\) in \(S_-\). The equation for \(A\) becomes

\[
\Big[\varepsilon_p-\varepsilon_{\mathbf p+\mathbf q}-\sum_{S_+}v(\mathbf p-\mathbf p')+\sum_{S_-}v(\mathbf p+\mathbf q-\mathbf p')\Big]A_{\mathbf p}
=V_H-\sum_{S_+}v(\mathbf p-\mathbf p')A_{\mathbf p'}-\sum_{S_-}v(\mathbf p+\mathbf q-\mathbf p')B_{\mathbf p'} .
\]

Moving the self-energy terms to the right gives

\[
(\varepsilon_p-\varepsilon_{\mathbf p+\mathbf q})A_{\mathbf p}=V_H+\sum_{S_+}v(\mathbf p-\mathbf p')(A_{\mathbf p}-A_{\mathbf p'})-\sum_{S_-}v(\mathbf p+\mathbf q-\mathbf p')(A_{\mathbf p}+B_{\mathbf p'}).\tag{1}
\]

The first sum has small momentum transfers, for which \(v\) is large, but it vanishes when \(A\) is the same for all \(\mathbf p\). The self-energy and the induced exchange field cancel there, so keeping one without the other would be wrong.

## (b) Hubbard's local field

**Reduce equation (1) to a single field that acts alike on all electrons. State each approximation.**

**Solution.** Take \(q\) large compared with the Fermi wave number \(k_F\). The excitation energy is then nearly \(q^2/2\) for every \(\mathbf p\), so \(A\) is nearly flat and the first sum drops out. For \(q>2k_F\) both sets are the whole Fermi disc. The mean square transfer in the second sum is

\[
\langle|\mathbf q+\mathbf p-\mathbf p'|^2\rangle=q^2+\langle p^2\rangle+\langle p'^2\rangle=q^2+k_F^2 ,
\]

because terms linear in \(\mathbf p\) or \(\mathbf p'\) average to zero, and \(\langle p^2\rangle=\int_0^{k_F}p^3dp\big/\int_0^{k_F}p\,dp=k_F^2/2\).

Now replace \(v(\mathbf p+\mathbf q-\mathbf p')\) by \(v\) at the root-mean-square transfer. With \(A\) flat, \(\sum_{\mathbf p'}(A_{\mathbf p}+B_{\mathbf p'})=\sum_{\mathbf p'}(A_{\mathbf p'}+B_{\mathbf p'})=\delta n/g\). The right side of (1) becomes

\[
V+v(q)\delta n-\frac1g v\!\left(\sqrt{q^2+k_F^2}\right)\delta n\equiv V+v(q)[1-G(q)]\delta n ,
\]

\[
G(q)=\frac{1}{g}\,\frac{q}{\sqrt{q^2+k_F^2}} .\tag{2}
\]

This is the Hubbard local-field correction in two dimensions. At large \(q\) it tends to \(1/g\): at short distance an electron does not feel the induced charge of its own species, which is a fraction \(1/g\) of the total. At the same \(q/k_F\), four species have half the correction of two.

The replacement inside \(v\) is not a controlled expansion. With \(\mathbf s=\mathbf p-\mathbf p'\) and \(\langle s_x^2\rangle=\langle s_y^2\rangle=k_F^2/2\), the true average is

\[
\Big\langle\frac{q}{|\mathbf q+\mathbf s|}\Big\rangle\simeq1+\frac{\langle s_x^2\rangle-\tfrac12\langle s_y^2\rangle}{q^2}=1+\frac{k_F^2}{4q^2},
\]

whereas (2) gives \(1-k_F^2/2q^2\). At \(q=3k_F\) the full disc average is 1.031 and Hubbard's value is 0.949. The limit is right, but the approach to it is not. Below \(2k_F\), where the sets are crescents and \(A\) is not flat, formula (2) is an extrapolation from large \(q\).

## (c) Comparison with complete first-order exchange

**Solve (1) to first order in the exchange terms without the averaging of (b), define a local field from the result, and find its limits.**

**Solution.** Define the inverse excitation energies \(a_{\mathbf p}=1/(\varepsilon_{\mathbf p+\mathbf q}-\varepsilon_p)\) and \(b_{\mathbf p}=1/(\varepsilon_{\mathbf p-\mathbf q}-\varepsilon_p)=a_{-\mathbf p}\). Without exchange, \(A_{\mathbf p}=-V_Ha_{\mathbf p}\) and \(B_{\mathbf p}=-V_Hb_{\mathbf p}\), so the free response is \(\chi_0=-2g\sum_{S_+}a_{\mathbf p}\). Inserting these in the exchange terms of (1) gives the correction

\[
A^{(1)}_{\mathbf p}=V_Ha_{\mathbf p}\Big[\sum_{S_+}v(\mathbf p-\mathbf p')(a_{\mathbf p}-a_{\mathbf p'})-\sum_{S_-}v(\mathbf p+\mathbf q-\mathbf p')(a_{\mathbf p}+b_{\mathbf p'})\Big].
\]

Sum over \(\mathbf p\). In the first term exchange \(\mathbf p\) and \(\mathbf p'\) and take half the sum of both forms; \(a_{\mathbf p}\) becomes \(\tfrac12(a_{\mathbf p}-a_{\mathbf p'})\). In the second, map \(\mathbf p\to-\mathbf p'\), \(\mathbf p'\to-\mathbf p\). The transfer is unchanged and \(a_{\mathbf p}\) and \(b_{\mathbf p'}\) trade places, so \(a_{\mathbf p}\) becomes \(\tfrac12(a_{\mathbf p}+b_{\mathbf p'})\). The \(B\) amplitudes double the result, and \(g\) species give

\[
\chi_1=g\sum_{S_+,S_+}v(\mathbf p-\mathbf p')(a_{\mathbf p}-a_{\mathbf p'})^2-g\sum_{S_+,S_-}v(\mathbf p+\mathbf q-\mathbf p')(a_{\mathbf p}+b_{\mathbf p'})^2 .\tag{3}
\]

Formula (3) was tested on one species with five occupied momenta, \((0,0),(\pm1,0),(0,\pm1)\), and \(\mathbf q=(3,0)\). A self-consistent Hartree-Fock solution gave \(-24.435\) for the first-order exchange response, and (3) gave \(-24.433\).

A local field changes the response to \(V_H\) from \(\chi_0\) to \(\chi_{\rm irr}\), where \(1/\chi_{\rm irr}=1/\chi_0+vG\). Since \(1/(\chi_0+\chi_1)\simeq1/\chi_0-\chi_1/\chi_0^2\), the first-order field is \(G_x=-\chi_1/(v\chi_0^2)\).

**Large \(q\).** Let \(N\) be the number of electrons per species. Expanding, \(a_{\mathbf p}\simeq(2/q^2)(1-2p_x/q)\), so \((a_{\mathbf p}-a_{\mathbf p'})^2\simeq16s_x^2/q^6\). Averaging over directions replaces \(s_x^2\) by \(s^2/2\). To this order the two parts of (3) are

\[
\chi_1\simeq 2\pi gN^2\Big[\frac{8\langle s\rangle}{q^6}-\frac{16}{q^5}\Big],\qquad \chi_0^2\simeq\frac{16g^2N^2}{q^4},
\]

and therefore \(gG_x\simeq1-\langle s\rangle/2q\).

The mean distance \(\langle s\rangle\) follows from the overlap area \(O(s)\) of two unit discs a distance \(s\) apart, for which \(O'(s)=-\sqrt{4-s^2}\) and \(O(2)=0\). Integrating by parts,

\[
\frac{\langle s\rangle}{k_F}=\frac{1}{\pi^2}\int_0^2 2\pi s^2O\,ds=\frac{2}{3\pi}\int_0^2s^3\sqrt{4-s^2}\,ds=\frac{2}{3\pi}\cdot\frac{64}{15}=\frac{128}{45\pi}.
\]

Thus \(gG_x\simeq1-(64/45\pi)k_F/q\). The coefficient is 0.4527, and 0.452 was extracted from the integrated response. It confirms the limit \(1/g\).

**Small \(q\).** A slowly varying field probes the energy per area \(E(n)\) of the gas without its Hartree part, so \(1/\chi_{\rm irr}=-d^2E/dn^2\) and \(vG_x=-d^2E_x/dn^2\). The integral of \(1/|\mathbf p-\mathbf p'|\) over two unit discs is \(2\pi\int_0^2O\,ds=2\pi\int_0^2s\sqrt{4-s^2}\,ds=16\pi/3\). Hence

\[
E_x=-\frac g2\,\frac{2\pi}{(2\pi)^4}\,\frac{16\pi}{3}k_F^3=-\frac{g k_F^3}{3\pi^2}.
\]

With \(n=gk_F^2/4\pi\), \(k_F^3\) varies as \(n^{3/2}\), so its second derivative is \(\tfrac34k_F^3/n^2\). Then

\[
\frac{d^2E_x}{dn^2}=-\frac{g}{3\pi^2}\cdot\frac34\cdot\frac{16\pi^2}{g^2k_F}=-\frac{4}{gk_F},\qquad gG_x\to\frac2\pi\frac q{k_F}.
\]

The response at \(q=0.05k_F\) gives the slope 0.637, equal to \(2/\pi\) to three digits. Hubbard's slope is 1, too large by a factor \(\pi/2\).

**Between the limits** the two fields are

| \(q/k_F\) | \(gG\), Hubbard | \(gG_x\), first order |
|---|---|---|
| 0.5 | 0.45 | 0.32 |
| 1.0 | 0.71 | 0.69 |
| 1.5 | 0.83 | 1.19 |
| 2.0 | 0.89 | 3.58 |
| 3.0 | 0.95 | 1.05 |

Hubbard's smooth curve misses a strong peak of the first-order field near \(2k_F\). Part (e) asks whether first order can be trusted there.

## (d) Two kinds of screened potential

**Find the potential felt by a channel electron and by an external test charge. Does exchange strengthen or weaken the screening?**

**Solution.** The density obeys \(\delta n=\chi_0[V+v(1-G)\delta n]\), so

\[
\delta n=\frac{\chi_0V}{1-v(1-G)\chi_0}.
\]

A channel electron responds to the whole bracket, including exchange. Its potential is \(V/\epsilon_e\) with

\[
\epsilon_e=1-v(1-G)\chi_0 .
\]

A test charge has no exchange with the gas. It feels \(V+v\delta n=V/\epsilon_t\), with \(1/\epsilon_t=1+v\chi_0/\epsilon_e\).

To evaluate \(\chi_0\), set \(c=q/2k_F\). Pairs with both states occupied cancel in the full sum over the disc, taken as a principal value:

\[
\chi_0=-\frac{2g}{(2\pi)^2q}\,P\!\!\int\frac{d^2p}{p_x+q/2}
=-\frac{gk_F}{\pi^2q}\,P\!\!\int_0^\pi\frac{\sin^2\theta\,d\theta}{\cos\theta+c}.
\]

Write \(\sin^2\theta=(1-c^2)-(\cos\theta-c)(\cos\theta+c)\). The second piece integrates to \(\pi c\). The first contains \(P\int_0^\pi d\theta/(\cos\theta+c)\), which is zero for \(0<c<1\) and \(\pi/\sqrt{c^2-1}\) for \(c>1\). Therefore

\[
\chi_0=-\frac g{2\pi}\quad(q\le2k_F),\qquad
\chi_0=-\frac g{2\pi}\Big[1-\sqrt{1-(2k_F/q)^2}\Big]\quad(q>2k_F).
\]

With \(q_{TF}=g/a^*\), which is \(g\) in these units, the results for \(q\le2k_F\) are

\[
\epsilon_e=1+\frac{q_{TF}}q(1-G),\qquad
\epsilon_t=1+\frac{q_{TF}/q}{1-(q_{TF}/q)G}.\tag{4}
\]

The random-phase value is \(\epsilon_{RPA}=1+q_{TF}/q\). As long as \((q_{TF}/q)G<1\), \(\epsilon_e<\epsilon_{RPA}<\epsilon_t\). Exchange lowers the energy cost of bunching the electrons, so the induced charge grows and a test charge is screened better. A channel electron, however, feels that charge less, and for it the screening is weaker. Impurity scattering takes \(\epsilon_e\).

As \(q\to0\), \(G\) vanishes and the electron's potential tends to \(V/\epsilon_{RPA}\), so the correction belongs to finite wave vector. For the test charge, Hubbard's form gives \((q_{TF}/q)G=1/\sqrt{q^2+k_F^2}\). When \(k_Fa^*<1\) this exceeds one at small \(q\), and \(\epsilon_t\) turns negative. The gas in its rigid background still has a finite response, since \(\epsilon_e>0\), but the excessive small-\(q\) slope of \(G\) makes this density threshold unreliable.

## (e) Mobility of a GaAs-like well

**Derive the Born transport rate for charged centres in the channel plane. Evaluate it for \(3\times10^{11}\) electrons and \(10^{10}\) centres per cm², and judge the result.**

**Solution.** For a density \(n_i\) of independent centres the golden rule, weighted by the loss of forward momentum, is

\[
\frac1\tau=2\pi n_i\int\frac{d^2k'}{(2\pi)^2}|U(q)|^2(1-\cos\theta)\,\delta(\varepsilon_k-\varepsilon_{k'})
=\frac{n_i}{\pi}\int_0^\pi|U|^2(1-\cos\theta)\,d\theta .
\]

Here \(\int k'dk'\,\delta(\varepsilon_k-\varepsilon_{k'})=1\), \(q=2k_F\sin(\theta/2)\), and by (4)

\[
|U(q)|=\frac{2\pi}{q+q_{TF}[1-G(q)]}.
\]

The mobility is \(e\tau/m\). The factor \(1-\cos\theta\) suppresses small \(q\), where \(G\) vanishes. The gain in \(|U|^2\) is not largest where \(G\) is largest, because screening itself weakens as \(q\) grows: for the values below it peaks at 1.60 near \(q=1.1k_F\) and falls to 1.51 at \(2k_F\).

Take the rough GaAs values \(m=0.067\,m_e\), \(\kappa=12.9\) and \(g=2\). They give \(a^*=10.19\) nm, \(k_F=0.1373\) nm⁻¹, \(k_Fa^*=1.40\) and a Fermi energy of 0.0107 eV. At \(q=k_F\), \(q_{TF}/q=0.1963/0.1373=1.43\) and \(G=0.354\), so

\[
\epsilon_e=1+1.43\times0.646=1.92,\qquad
\epsilon_t=1+\frac{1.43}{1-0.506}=3.89,
\]

against \(\epsilon_{RPA}=2.43\).

At \(q=2k_F\) the screening wave number \(q_{TF}(1-G)\) falls from 0.196 to 0.109 nm⁻¹ (0.0109 Å⁻¹). The potential rises from 1.49 to 1.83 eV nm², a factor 1.23, and its square by 1.51. With density and impurity number held fixed, the Born mobility falls from \(7.0\times10^4\) to \(4.5\times10^4\) cm²/Vs, a reduction of 35% relative to the random-phase value.

**The local field.** Using \(G_x\) instead gives about \(2.1\times10^4\) cm²/Vs when it is evaluated at every scattering angle. Its peak is a narrow cusp, and interpolation between points \(0.1k_F\) apart widens it and gives only \(1.7\times10^4\). But at \(2k_F\) its relative correction to the response is \((q_{TF}/q)G_x=0.715\times1.79=1.28\), which is not small, so first order is not a reliable reference there at this density. Correlation between unlike species is also missing. If their hole were as deep as the exchange hole, doubling \(G\), the mobility would be \(2.6\times10^4\) cm²/Vs. Hubbard's form shows the direction of the effect here, not its accurate size.

**The Born approximation.** Phase shifts treat scattering from the same linearly screened potential without assuming it weak. In units of \(10^4\) cm²/Vs they give

| centre | random phase | Hubbard | ratio |
|---|---|---|---|
| attractive | 4.5 | 4.3 | 0.94 |
| repulsive | 21.8 | 14.5 | 0.67 |

The Born rate cannot distinguish the sign of the charge, but the mobility does. For attractive centres the exchange correction shrinks to 6%; for repulsive centres it remains 33%. These figures belong to the linearly screened potential. At full strength it no longer satisfies the Friedel sum rule, which requires each singly charged centre to displace exactly one electron: attractive centres gather about 1.3 with the random-phase potential and 1.2 with Hubbard's, while repulsive ones repel only about 0.8 and 0.7. A self-consistent nonlinear potential would change both the mobilities and the ratios; merely rescaling each potential until the sum rule holds moves the ratios to about 0.85 and 0.60.

**Comparison with real wells.** The electron density is an ordinary one for a GaAs well. The impurity density is high: spread through 10 nm it equals \(10^{16}\) cm⁻³, far above clean material, and in this model the mobility varies as \(1/n_i\). Real wells have finite width. For a 10 nm well with hard walls and centres in its middle plane, the Born mobility with exchange is about \(6.7\times10^4\) cm²/Vs, 46% above the thin-channel value, and the ratio to random phase becomes 0.73. Here the interaction carries the form factor \(F(q)\) of the well, so \(G\) is multiplied by \(F(\sqrt{q^2+k_F^2})/F(q)\); with \(G\) left as in (2) the figures are \(6.5\times10^4\) and 0.71. In modulation-doped wells the dopants lie outside the channel. Distance damps their large-\(q\) potential, so the correction matters less for them, but it declines slowly: in the thin-channel Born model the reduction is still about 33% for centres 10 nm away and 27% at 20 nm.

Four other effects were estimated. Between zero and 4 K the Born mobility falls by about 1% with Hubbard's potential and 2% with the random-phase one. With hard walls the second subband lies 0.168 eV above the first; a finite barrier of 0.23 eV lowers this to about 0.09 eV, still far beyond the Fermi energy. A rough two-band estimate with a 1.42 eV gap raises the mass by 9% for the hard-wall confinement energy, and by about 6% for the finite barrier. The product of \(k_F\) and the transport mean free path is about 56 in the Born approximation. Broadening is set by the shorter single-particle path, for which the product is about 39, so it is still weak. The numerical output gives the remaining values.

## Computed values

```
Hartree-Fock lattice chi1: SCF -24.43493, formula -24.43319 (model units)
small-q slope of g*G*kF/q: exchange energy 0.6366
  same from response at q=0.05 kF: 0.6367
  same from Hubbard: 0.9988
large-q coefficient of -kF/q in g*Gx: 0.4520
  analytic 64/(45 pi): 0.4527
q=3kF: disc mean of v(q+p-p')/v(q) 1.0313, Hubbard 0.9487
q/kF=0.5: g*G Hubbard 0.447, first-order exchange 0.323
q/kF=1.0: g*G Hubbard 0.707, first-order exchange 0.687
q/kF=1.5: g*G Hubbard 0.832, first-order exchange 1.189
q/kF=2.0: g*G Hubbard 0.894, first-order exchange 3.588
q/kF=3.0: g*G Hubbard 0.949, first-order exchange 1.052
q/kF=6.0: g*G Hubbard 0.986, first-order exchange 0.970
input: mass 0.067 m_e, kappa 12.9, gap 1.42 eV, g 2
input: electrons 3.0e+11, impurities 1.0e+10 cm^-2
input: temperature 4.0 K, well width 10.0 nm
effective Bohr radius 10.19 nm, Hartree 0.01096 eV
kF 0.1373 nm^-1, Fermi energy 0.01072 eV
kF*a* 1.399, r_s 1.011
Thomas-Fermi wave number 0.1963 nm^-1
q/kF=0.5: G 0.224, eps RPA 3.860, electron 3.220, test charge 8.930
q/kF=1.0: G 0.354, eps RPA 2.430, electron 1.924, test charge 3.891
q/kF=2.0: G 0.447, eps RPA 1.715, electron 1.395, test charge 2.051
screening wave number at 2kF 0.1085 nm^-1 = 0.01085 angstrom^-1
|V(2kF)| RPA 1.489, Hubbard 1.831 eV nm^2
Born mobility RPA 7.013e+04 cm^2/Vs
Born mobility Hubbard 4.548e+04 cm^2/Vs
  ratio Hubbard/RPA 0.648
Born mobility first-order exchange 1.658e+04 cm^2/Vs
Born mobility, doubled G 2.608e+04 cm^2/Vs
finite width: RPA 9.118e+04, Hubbard 6.658e+04 cm^2/Vs
  ratio Hubbard/RPA 0.730
mobility at 4.0 K over T=0 (Hubbard, Born) 0.987
phase shifts, RPA: attractive 4.528e+04, repulsive 2.175e+05 cm^2/Vs
phase shifts, Hubbard: attractive 4.276e+04, repulsive 1.453e+05 cm^2/Vs
  ratio Hubbard/RPA: attractive 0.944, repulsive 0.668
second subband above first 0.168 eV (hard walls)
two-band mass rise, rough 0.094
kF times mean free path (Hubbard, Born) 56.4
```
